# Spin analyzing powers of Møller scattering at tree level: test program

```python
# Tree-level Moller scattering e-(p1) e-(p2) -> e-(p3) e-(p4), final spins summed.
# dsigma = dsigma0 (1 + Pb_i A_ij Pt_j); Pb, Pt rest-frame polarizations on common axes,
# beam along +z, p3 at CM angle th in the xz plane, gam = sqrt(s)/(2m). For gam >> 1 at fixed th:
#   A_zz = -sin^2(7+cos^2)/(3+cos^2)^2,  A_xx = -A_yy = -sin^4/(3+cos^2)^2, others 0.
# M = e^2[(u3 g u1)(u4 g u2)/t - (u4 g u1)(u3 g u2)/u]. w = p/(E+m), tau = tan(th/2). MeV.
import numpy as np, sympy as sp
from itertools import product
from scipy import constants as C
from scipy.integrate import quad

I2 = np.eye(2); Z = np.zeros((2, 2))
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], complex)]
gam4 = [np.block([[I2, Z], [Z, -I2]]).astype(complex)] + [np.block([[Z, s_], [-s_, Z]]) for s_ in sig]
g5 = 1j*gam4[0]@gam4[1]@gam4[2]@gam4[3]
met = np.array([1., -1, -1, -1])
sq = lambda p: np.sum(met*p*p)
slash = lambda p: sum(met[k]*p[k]*gam4[k] for k in range(4))
Azz = lambda th: -np.sin(th)**2*(7+np.cos(th)**2)/(3+np.cos(th)**2)**2
Axx = lambda th: -np.sin(th)**4/(3+np.cos(th)**2)**2

def spinor(p, m, xi):
    sp_ = sum(p[k+1]*sig[k] for k in range(3))
    return np.concatenate([np.sqrt(p[0]+m)*xi, sp_@xi/np.sqrt(p[0]+m)])
def current(ua, ub):
    return np.array([ua.conj()@gam4[0]@g@ub for g in gam4])
def cm(E, m, th, ph=0.):
    p = np.sqrt(E*E-m*m); n = np.array([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)])
    return [np.array([E, 0, 0, p]), np.array([E, 0, 0, -p]), np.r_[E, p*n], np.r_[E, -p*n]]
def amp(ps, m, exch=-1., fin=I2):  # matrix [final spins, initial spins], unit e^2
    t = sq(ps[0]-ps[2]); u = sq(ps[0]-ps[3])
    U = [[spinor(ps[k], m, (I2 if k < 2 else fin)[a]) for a in range(2)] for k in range(4)]
    M = np.zeros((2, 2, 2, 2), complex)
    for c, d, a, b in product(range(2), repeat=4):
        M[c, d, a, b] = (np.sum(met*current(U[2][c], U[0][a])*current(U[3][d], U[1][b]))/t
                         + exch*np.sum(met*current(U[3][d], U[0][a])*current(U[2][c], U[1][b]))/u)
    return M.reshape(4, 4)
def expect(M, S):
    return (np.trace(M@S@M.conj().T)/np.trace(M@M.conj().T)).real
def Amat(M):
    return np.array([[expect(M, np.kron(a, b)) for b in sig] for a in sig])
def rate_trace(ps, m, s1, s2):  # Dirac traces with covariant spin projectors
    def rho(p, s):
        ps_ = p[1:]@s
        sv = np.r_[ps_/m, s+p[1:]*ps_/(m*(p[0]+m))]
        return (slash(p)+m*np.eye(4))@(np.eye(4)+g5@slash(sv))/2
    r1, r2 = rho(ps[0], s1), rho(ps[1], s2)
    f3, f4 = slash(ps[2])+m*np.eye(4), slash(ps[3])+m*np.eye(4)
    t = sq(ps[0]-ps[2]); u = sq(ps[0]-ps[3]); tot = 0
    for a, b in product(range(4), repeat=2):
        ga, gb = gam4[a], gam4[b]; tr = np.trace
        tot += met[a]*met[b]*(tr(f3@ga@r1@gb)*tr(f4@ga@r2@gb)/t**2 + tr(f4@ga@r1@gb)*tr(f3@ga@r2@gb)/u**2
                              - 2*tr(f3@ga@r1@gb@f4@ga@r2@gb).real/(t*u))
    return tot.real
def Amat_trace(ps, m):
    e = np.eye(3); A = np.zeros((3, 3))
    for i, j in product(range(3), repeat=2):
        r = {(a, b): rate_trace(ps, m, a*e[i], b*e[j]) for a, b in product((1, -1), repeat=2)}
        A[i, j] = sum(a*b*v for (a, b), v in r.items())/sum(r.values())
    return A

# Fierz identity and current conservation
swap = np.array([[1, 0, 0, 0], [0, 0, 1, 0], [0, 1, 0, 0], [0, 0, 0, 1]])
assert np.allclose(np.eye(4)+sum(np.kron(a, a) for a in sig), 2*swap)
ps = cm(1.7, 1., 0.9, 0.4)
for a, b in product(range(2), repeat=2):
    assert abs(np.sum(met*(ps[0]-ps[2])*current(spinor(ps[2], 1., I2[a]), spinor(ps[0], 1., I2[b])))) < 1e-12

# massless: signed helicity table, cross-section sum, A_ij, single-spin terms, azimuth
rng = np.random.default_rng(1)
for th in np.radians([15, 40, 60, 90, 125, 170]):
    ps = cm(1., 0., th); s = 4.; t = -s*np.sin(th/2)**2; u = -s*np.cos(th/2)**2
    fin = np.array([[np.cos(th/2), np.sin(th/2)], [-np.sin(th/2), np.cos(th/2)]])
    T = np.zeros((4, 4))  # spin index order uu(RL), ud(RR), du(LL), dd(LR)
    T[1, 1] = T[2, 2] = -2*s*s/(t*u); T[0, 0] = T[3, 3] = -2*u/t; T[3, 0] = T[0, 3] = 2*t/u
    M = amp(ps, 0., fin=fin)
    assert np.allclose(M, T, rtol=1e-11, atol=1e-10)
    assert abs(np.sum(abs(M)**2)/4/(4*(3+np.cos(th)**2)**2/np.sin(th)**4)-1) < 1e-11
    assert np.allclose(Amat(M), np.diag([Axx(th), -Axx(th), Azz(th)]), atol=1e-12)
    assert abs(Amat(amp(ps, 0., exch=0.))[2, 2]-(u*u-s*s)/(u*u+s*s)) < 1e-12
    ph, fb, ft = rng.uniform(0, 2*np.pi, 3); zb, zt = rng.uniform(-.6, .6, 2); Tb, Tt = .7, .5
    Pb = [Tb*np.cos(fb), Tb*np.sin(fb), zb]; Pt = [Tt*np.cos(ft), Tt*np.sin(ft), zt]
    R = np.kron(I2+sum(Pb[k]*sig[k] for k in range(3)), I2+sum(Pt[k]*sig[k] for k in range(3)))
    assert abs(expect(amp(cm(1., 0., th, ph), 0.), R)-1-Azz(th)*zb*zt-Axx(th)*Tb*Tt*np.cos(2*ph-fb-ft)) < 1e-12
M90 = amp(cm(1., 0., np.pi/2), 0.)
same, opp = np.sum(abs(M90[:, 1])**2), np.sum(abs(M90[:, 0])**2)
A_noex = Amat(amp(cm(1., 0., np.pi/2), 0., exch=0.))[2, 2]
A_wrong = Amat(amp(cm(1., 0., np.pi/2), 0., exch=1.))[2, 2]
assert abs(same/opp-8) < 1e-11 and abs(A_noex+0.6) < 1e-12 and abs(A_wrong-1) < 1e-12

# massive: traces against spinors, symmetries, approach to the limit
for g_, th in [(1.05, 1.0), (1.5, np.pi/2), (4., 2.2)]:
    ps = cm(g_, 1., th); M = amp(ps, 1.); A = Amat(M)
    assert np.allclose(A, Amat_trace(ps, 1.), atol=1e-10)
    assert abs(A[0, 2]-A[2, 0]) < 1e-12 and abs(A[0, 2]+Amat(amp(cm(g_, 1., np.pi-th), 1.))[0, 2]) < 1e-12
    assert max(abs(expect(M, np.kron(a, I2)))+abs(expect(M, np.kron(I2, a))) for a in sig) < 1e-12
At = Amat_trace(cm(1000., 1., 1.1), 1.)  # mass terms: 1/gam^2 diagonal, 1/gam off-diagonal
assert np.allclose(np.diag(At), [Axx(1.1), -Axx(1.1), Azz(1.1)], atol=1e-4) and abs(At[0, 2]) < 5e-3

# exact symbolic massive result, polynomial in w and tau
w, tau, W, G, x = sp.symbols('w tau W gam x', positive=True)
toS = lambda A: sp.Matrix(A.shape[0], A.shape[1], lambda i, j: int(round(A[i, j].real))+sp.I*int(round(A[i, j].imag)))
gS = [toS(g) for g in gam4]; sS = [toS(a) for a in sig]
Ns = 2*tau*sS[0]+(1-tau**2)*sS[2]; D = 1+tau**2
e2 = [sp.Matrix([1, 0]), sp.Matrix([0, 1])]
US = [[a.col_join(w*sS[2]*a) for a in e2], [a.col_join(-w*sS[2]*a) for a in e2],
      [(D*a).col_join(w*Ns*a) for a in e2], [(D*a).col_join(-w*Ns*a) for a in e2]]
J = {(f, i, a, b): [sp.expand((US[f][a].T*gS[0]*g*US[i][b])[0]) for g in gS]
     for f in (2, 3) for i in (0, 1) for a in range(2) for b in range(2)}
dotS = lambda a, b: a[0]*b[0]-a[1]*b[1]-a[2]*b[2]-a[3]*b[3]
MS = [[None]*4 for _ in range(4)]
for c, d, a, b in product(range(2), repeat=4):  # t/u = tau^2
    ex = sp.expand(dotS(J[2, 0, c, a], J[3, 1, d, b])-tau**2*dotS(J[3, 0, d, a], J[2, 1, c, b]))
    assert not ex.has(sp.I)
    MS[2*c+d][2*a+b] = sp.Poly(ex, w, tau)
zero = sp.Poly(0, w, tau)
GS = [[sum((MS[f][a]*MS[f][b] for f in range(4)), zero) for b in range(4)] for a in range(4)]
def num(S):
    return sum((GS[a][b]*int(round(S[a, b].real)) for a in range(4) for b in range(4)), zero)
den = num(np.eye(4))
N = {'xx': num(np.kron(sig[0], sig[0])), 'yy': num(np.kron(sig[1], sig[1])),
     'zz': num(np.kron(sig[2], sig[2])), 'xz': num(np.kron(sig[0], sig[2]))}
c2 = ((1-tau**2)/D)**2
tgt = {'xx': -(1-c2)**2/(3+c2)**2, 'yy': (1-c2)**2/(3+c2)**2, 'zz': -(1-c2)*(7+c2)/(3+c2)**2, 'xz': 0}
at = lambda P, v: P.as_expr().subs(w, v)
exact90 = {}
for k in N:
    assert sp.cancel(at(N[k], 1)/at(den, 1)-tgt[k]) == 0
    nr = 0 if k == 'xz' else -tau**2/(tau**4+1-tau**2)
    assert sp.cancel(at(N[k], 0)/at(den, 0)-nr) == 0
    if k != 'xz':  # no term linear in 1/gam
        assert sp.expand(at(N[k].diff(w)*den-N[k]*den.diff(w), 1)) == 0
    e90 = (N[k].as_expr()/den.as_expr()).subs(tau, 1).subs(w, sp.sqrt(W)).subs(W, (G-1)/(G+1))
    exact90[k] = sp.factor(sp.cancel(sp.together(e90)))
assert exact90['xz'] == 0
A15 = Amat_trace(cm(1.5, 1., np.pi/2), 1.)
for i, k in enumerate(['xx', 'yy', 'zz']):
    assert abs(float(exact90[k].subs(G, sp.Rational(3, 2)))-A15[i, i]) < 1e-10
fz = -(1-x)*(7+x)/(3+x)**2
assert sp.simplify(sp.diff(fz, x)-32/(3+x)**3) == 0

# worked example: fixed target, round model parameters
m = C.m_e*C.c**2/C.e/1e6; hc = C.hbar*C.c/C.e*1e9; al = C.alpha
El, Pb, Pt = 1e4, 0.80, 0.10
s = 2*m*(El+m); E = np.sqrt(s)/2; g_ = E/m; bg = np.sqrt(g_*g_-1)
boost = lambda p: np.array([g_*p[0]+bg*p[3], p[1], p[2], bg*p[0]+g_*p[3]])
def xs(th): return np.sum(abs(amp(cm(E, m, th), m))**2)/4*(4*np.pi*al)**2/(64*np.pi**2*s)*hc**2*1e4
xs0 = lambda th: al**2*(3+np.cos(th)**2)**2/(s*np.sin(th)**4)*hc**2*1e4
print(f"m_e = {m:.6f} MeV, alpha = {al:.7e}, hbar c = {hc:.4f} MeV fm")
print(f"massless 90 deg, sum|M|^2/e^4: equal hel {same:.4f}, opposite hel {opp:.4f}")
print(f"massless 90 deg A_zz: no exchange {A_noex:.4f}, wrong sign {A_wrong:.4f}")
print("dA_zz/dcos^2 at 90 deg =", sp.diff(fz, x).subs(x, 0))
for k in ('xx', 'yy', 'zz'):
    print(f"exact A_{k}(90 deg) =", exact90[k])
for dg in (30, 45, 60, 75, 90):
    print(f"limit th = {dg} deg: A_zz = {Azz(np.radians(dg)):.5f}, A_xx = {Axx(np.radians(dg)):.5f}")
for gg in (1.001, 1.5, 3., 10.):
    A = Amat(amp(cm(gg, 1., np.pi/2), 1.))
    print(f"exact 90 deg gam = {gg}: A_xx {A[0,0]:.5f}, A_yy {A[1,1]:.5f}, A_zz {A[2,2]:.5f}")
print(f"example: E_beam = {El:.0f} MeV, P_beam = {Pb}, P_target = {Pt}")
print(f"s = {s:.2f} MeV^2, sqrt(s) = {2*E:.3f} MeV, gam = {g_:.3f}, 1/gam^2 = {1/g_**2:.3e}")
for dg in (90, 60):
    th = np.radians(dg); pc = cm(E, m, th); A = Amat(amp(pc, m))
    pl = [np.array([El, 0, 0, np.sqrt(El*El-m*m)]), np.array([m, 0, 0, 0.]), boost(pc[2]), boost(pc[3])]
    assert np.allclose(pl[0]+pl[1], pl[2]+pl[3], rtol=1e-11, atol=1e-9)
    assert np.allclose(Amat(amp(pl, m)), A, atol=1e-8)
    assert abs(pl[2][1]/pl[2][3]/(np.tan(th/2)/g_)-1) < 1e-10
    assert abs(xs(th)/xs0(th)-1) < 1e-3
    print(f"th = {dg} deg: lab angle {1e3*np.arctan2(pl[2][1], pl[2][3]):.4f} mrad, lab energy {pl[2][0]:.2f} MeV")
    print(f"  dsigma0/dOmega_CM: limit {xs0(th):.4f}, exact {xs(th):.4f} microbarn/sr")
    print(f"  exact A_xx {A[0,0]:.6f}, A_yy {A[1,1]:.6f}, A_zz {A[2,2]:.6f}, A_xz {A[0,2]:.2e}")
    print(f"  limit A_xx {Axx(th):.6f}, A_yy {-Axx(th):.6f}, A_zz {Azz(th):.6f}")
    print(f"  gam^2 (A_zz exact - limit) = {g_**2*(A[2,2]-Azz(th)):.4f}, gam A_xz = {g_*A[0,2]:.4f}")
    print(f"  asymmetry Pb Pt A_zz (limit) = {Pb*Pt*Azz(th):.5f}")
lo, hi = np.radians(80), np.radians(100)
sg = quad(lambda v: xs0(v)*np.sin(v), lo, hi)[0]
Aav = quad(lambda v: xs0(v)*Azz(v)*np.sin(v), lo, hi)[0]/sg
Aex = (quad(lambda v: xs(v)*Amat(amp(cm(E, m, v), m))[2, 2]*np.sin(v), lo, hi)[0]
       / quad(lambda v: xs(v)*np.sin(v), lo, hi)[0])
assert abs(Aav-Aex) < 1e-3
eps = Pb*Pt*Aav; Nev = int((1-eps**2)/(0.01*eps)**2)
smp = 2*rng.binomial(Nev, (1+eps)/2, 20000)/Nev-1
assert abs(smp.std()/abs(eps)/0.01-1) < 0.03  # sampling error of the spread is 0.5 percent
print(f"80-100 deg: event cross section (full azimuth, p3 and p4 not double counted) {np.pi*sg:.4f} microbarn")
print(f"80-100 deg: weighted A_zz limit {Aav:.5f}, exact {Aex:.5f}")
print(f"asymmetry = {eps:.5f}, events for 1 percent = {Nev:.3e}, sampled spread = {100*smp.std()/abs(eps):.2f} percent")
print("no test failed")
```

Running it gives:

```
m_e = 0.510999 MeV, alpha = 7.2973526e-03, hbar c = 197.3270 MeV fm
massless 90 deg, sum|M|^2/e^4: equal hel 64.0000, opposite hel 8.0000
massless 90 deg A_zz: no exchange -0.6000, wrong sign 1.0000
dA_zz/dcos^2 at 90 deg = 32/27
exact A_xx(90 deg) = -(gam**4 + 2*gam**2 - 2)/(9*gam**4 - 14*gam**2 + 6)
exact A_yy(90 deg) = (gam**4 - 6*gam**2 + 4)/(9*gam**4 - 14*gam**2 + 6)
exact A_zz(90 deg) = -(7*gam**4 - 10*gam**2 + 4)/(9*gam**4 - 14*gam**2 + 6)
limit th = 30 deg: A_zz = -0.13778, A_xx = -0.00444
limit th = 45 deg: A_zz = -0.30612, A_xx = -0.02041
limit th = 60 deg: A_zz = -0.51479, A_xx = -0.05325
limit th = 75 deg: A_zz = -0.70097, A_xx = -0.09254
limit th = 90 deg: A_zz = -0.77778, A_xx = -0.11111
exact 90 deg gam = 1.001: A_xx -0.99997, A_yy -0.99996, A_zz -0.99999
exact 90 deg gam = 1.5: A_xx -0.37695, A_yy -0.22118, A_zz -0.84424
exact 90 deg gam = 3.0: A_xx -0.15928, A_yy 0.05090, A_zz -0.78982
exact 90 deg gam = 10.0: A_xx -0.11509, A_yy 0.10613, A_zz -0.77877
example: E_beam = 10000 MeV, P_beam = 0.8, P_target = 0.1
s = 10220.50 MeV^2, sqrt(s) = 101.096 MeV, gam = 98.920, 1/gam^2 = 1.022e-04
th = 90 deg: lab angle 10.1088 mrad, lab energy 5000.26 MeV
  dsigma0/dOmega_CM: limit 18.2589, exact 18.2597 microbarn/sr
  exact A_xx -0.111151, A_yy 0.111061, A_zz -0.777788, A_xz -1.23e-17
  limit A_xx -0.111111, A_yy 0.111111, A_zz -0.777778
  gam^2 (A_zz exact - limit) = -0.0988, gam A_xz = -0.0000
  asymmetry Pb Pt A_zz (limit) = -0.06222
th = 60 deg: lab angle 5.8364 mrad, lab energy 7500.13 MeV
  dsigma0/dOmega_CM: limit 38.0957, exact 38.0982 microbarn/sr
  exact A_xx -0.053276, A_yy 0.053222, A_zz -0.514791, A_xz -6.22e-04
  limit A_xx -0.053254, A_yy 0.053254, A_zz -0.514793
  gam^2 (A_zz exact - limit) = 0.0216, gam A_xz = -0.0615
  asymmetry Pb Pt A_zz (limit) = -0.04118
80-100 deg: event cross section (full azimuth, p3 and p4 not double counted) 20.4722 microbarn
80-100 deg: weighted A_zz limit -0.76572, exact -0.76572
asymmetry = -0.06126, events for 1 percent = 2.655e+06, sampled spread = 1.00 percent
no test failed
```
